**Activation energy of a Mott-Schottky grain boundary**

The program tests E_gb − E_b = (A − T dA/dT)(1 − kT/A), where A is the barrier energy, T the temperature, k Boltzmann's constant, and E_gb and E_b the activation energies of the boundary and bulk resistivities. The boundary resistivity is the areal resistance of the two depletion layers divided by their total thickness.

It builds the layer by numerical integration of Poisson's equation and asserts that the error of the formula stays below a bound of second order in kT/A for linear, curved and steeply rising barriers. It also asserts the extra term for areal resistance and the size of the first omitted terms at a large barrier. A finite-frequency solution with mobile carriers at the depletion edge is asserted to match the resistance, capacitance and peak frequency of the equivalent circuit.

For the example at 600 K the formula gives an excess of 0.658 eV, the numerical depletion layer 0.654 eV and the model with mobile edge carriers 0.648 eV. For a barrier growing as T^1.5 the excess is negative, −0.273 eV. The remaining output sizes neglected effects, including discrete hops, a resistive core and electronic leakage; these are estimates, not assertions.

## Verification by program

```python
"""
Result under test: for a Mott-Schottky grain boundary with barrier energy A(T),
    E_boundary - E_bulk = (A - T dA/dT) (1 - kT/A)   for A >> kT,
where E = d ln(resistivity) / d(1/kT), and the boundary resistivity is the areal
resistance of the two depletion layers divided by their total thickness.
Symbols: A = z e phi0, barrier energy of a carrier of charge z e; a = A/kT;
N = density of frozen singly charged dopants; width = thickness of ONE layer.
Energies are in eV; lengths and electrical quantities are SI inside the program.
The full model keeps mobile carriers at the depletion edge. Its length unit is
the screening length sqrt(eps kT/(z e^2 N)), its time unit the bulk eps*rho.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve

K = const.k / const.e          # Boltzmann constant in eV/K
Q = const.e
Z = 2                          # oxygen vacancy charge number
N = 1.0e25                     # dopants per m^3
EPS_R = 26.0
T0 = 600.0
A_T0 = 0.60                    # eV
SLOPE = -2.0e-4                # eV/K
E_BULK = 0.70                  # eV
RHO_BULK = 1.0e4               # ohm m
LATTICE = 0.54e-9              # m, cubic cell with 8 oxygen sites
HOP = LATTICE / 2
CORE = 0.5e-9                  # m, trial core thickness
ION_MASS = 16 * const.atomic_mass


def barrier(T):
    return A_T0 + SLOPE * (T - T0)


def fixed_eps(T):
    return EPS_R


def activation(quantity, T):
    """Numerical d ln(quantity) / d(1/kT), in eV."""
    beta = 1 / (K * T)
    step = 1e-3 * beta
    high = quantity(1 / (K * (beta + step)))
    low = quantity(1 / (K * (beta - step)))
    return (np.log(high) - np.log(low)) / (2 * step)


def formula(A, dA, T):
    return (A - T * dA) * (1 - K * T / A)


def depletion_width(A, eps_r):
    """Width at which the integrated field supplies the barrier A."""
    gradient = Q * N / (eps_r * const.epsilon_0)

    def mismatch(w_nm):
        return Z * quad(lambda s: gradient * s, 0, w_nm * 1e-9)[0] - A
    return 1e-9 * brentq(mismatch, 0.01, 1000, xtol=1e-12, rtol=1e-14)


def layer_ratio(T, A_of_T, eps_of_T=fixed_eps):
    """Layer/bulk resistivity from numerical Poisson and local resistances."""
    eps_r = eps_of_T(T)
    width = depletion_width(A_of_T(T), eps_r)
    s = np.linspace(0, width, 20001)       # distance from the depletion edge
    charge = np.full_like(s, Q * N / (eps_r * const.epsilon_0))
    field = cumulative_trapezoid(charge, s, initial=0)
    potential = cumulative_trapezoid(field, s, initial=0)
    return trapezoid(np.exp(Z * potential / (K * T)), s) / width


# --- Closed width and resistivity ratio against the numerical layer
kT = K * T0
a0 = A_T0 / kT
width0 = depletion_width(A_T0, EPS_R)
width_closed = np.sqrt(2 * EPS_R * const.epsilon_0 * A_T0 / (Z * Q * N))
assert abs(width0 / width_closed - 1) < 1e-9
ratio_num = layer_ratio(T0, barrier)
ratio_ms = np.exp(a0) / (2 * a0)
# The first omitted relative terms are 1/(2a) and 3/(4a^2).
assert abs(ratio_num / ratio_ms - 1 - 1 / (2 * a0)) < 1.5 / a0**2

# --- Activation energy for linear, curved and steeply rising barriers
cases = [
    (barrier, lambda T: SLOPE, 500.0),
    (barrier, lambda T: SLOPE, 600.0),
    (barrier, lambda T: SLOPE, 700.0),
    (lambda T: 0.6 + 1e-4 * (T - 600) + 3e-7 * (T - 600)**2,
     lambda T: 1e-4 + 6e-7 * (T - 600), 550.0),
    (lambda T: A_T0 * (T / T0)**1.5,
     lambda T: 1.5 * A_T0 / T0 * (T / T0)**0.5, 600.0),
]
for A_fun, dA_fun, T in cases:
    A, dA = A_fun(T), dA_fun(T)
    numerical = activation(lambda t: layer_ratio(t, A_fun), T)
    # The leading omitted term is half of this second-order bound.
    assert abs(numerical - formula(A, dA, T)) < abs(A - T * dA) * (K*T/A)**2
reversed_excess = numerical
assert reversed_excess < 0

# --- Coefficient of the first omitted term at a large barrier
A_big = 3.0
a_big = A_big / kT
big = activation(lambda t: layer_ratio(t, lambda u: A_big), T0)
coef_layer = (1 - 1 / a_big - big / A_big) * a_big**2
assert 0.50 < coef_layer < 0.56


# --- Areal resistance, with a temperature-dependent permittivity
def warm_eps(T):
    return EPS_R * (1 + 1e-3 * (T - T0))


def areal(T, eps_fun):
    return (2 * depletion_width(barrier(T), eps_fun(T))
            * layer_ratio(T, barrier, eps_fun))


extra = (activation(lambda t: areal(t, warm_eps), T0)
         - activation(lambda t: layer_ratio(t, barrier, warm_eps), T0))
assert abs(extra + K * T0**2 / 2 * (SLOPE / A_T0 + 1e-3)) < 1e-5


# --- Full model with mobile carriers at the depletion edge
def full_slope(y):
    return np.sqrt(np.maximum(2 * (y + np.expm1(-y)), 0))


def full_resistance(a):
    return quad(lambda y: np.expm1(y) / full_slope(y), 0, a,
                epsrel=1e-10, limit=300)[0]


def full_capacitance(a):
    return -np.expm1(-a) / full_slope(a)


def full_tau(a):
    return full_resistance(a) * full_capacitance(a)


coef_full = (1 - 1 / a_big - activation(
    lambda t: full_tau(A_big / (K * t)), T0) / A_big) * a_big**2
assert 1.45 < coef_full < 1.70

# Small-signal transport on one half of the symmetric boundary
LENGTH, CELLS = 20.0, 2000
h = LENGTH / CELLS
half_grid = np.linspace(0, LENGTH, 2 * CELLS + 1)
profile = solve_ivp(lambda x, y: -full_slope(y), (0, LENGTH), [a0],
                    method="DOP853", t_eval=half_grid,
                    rtol=1e-10, atol=1e-12).y[0]
c_node = np.exp(-profile[2:-1:2])
c_link = np.exp(-profile[1::2])


def complex_matrix(diagonals, offsets):
    return diags(diagonals, offsets, format="csc", dtype=complex)


def boundary_impedance(omega):
    n = CELLS - 1
    laplace = complex_matrix([np.ones(n-1), -2*np.ones(n), np.ones(n-1)],
                             [-1, 0, 1]) / h**2
    transport = complex_matrix([c_link[1:-1], -(c_link[:-1] + c_link[1:]),
                                c_link[1:-1]], [-1, 0, 1]) / h**2
    C = complex_matrix([c_node], [0])
    matrix = bmat([[laplace - C, C],
                   [1j * omega * C, transport - 1j * omega * C]], format="csc")
    rhs = np.zeros(2 * n, dtype=complex)
    rhs[n - 1] = -1 / h**2
    rhs[-1] = -c_link[-1] / h**2
    solution = spsolve(matrix, rhs)
    current = (c_link[0] * solution[n] + 1j * omega * solution[0]) / h
    return 1 / current - LENGTH / (1 + 1j * omega)


R_full, C_full = full_resistance(a0), full_capacitance(a0)
omega_rc = 1 / (R_full * C_full)
R_ac = boundary_impedance(1e-5 * omega_rc).real
C_ac = (1 / boundary_impedance(omega_rc)).imag / omega_rc
peak = minimize_scalar(lambda u: boundary_impedance(np.exp(u)).imag,
                       bounds=(np.log(omega_rc) - 2, np.log(omega_rc) + 2),
                       method="bounded", options={"xatol": 1e-4})
omega_peak = np.exp(peak.x)
assert abs(R_ac / R_full - 1) < 2e-3       # finite grid
assert abs(C_ac / C_full - 1) < 0.02       # small charge near barrier top
assert abs(omega_peak / omega_rc - 1) < 0.03
C_over_ms = C_ac * np.sqrt(2 * a0)
assert abs(C_over_ms - 1) < 1 / a0

# --- Worked example and neglected effects
excess = formula(A_T0, SLOPE, T0)
excess_num = activation(lambda t: layer_ratio(t, barrier), T0)
excess_full = activation(lambda t: full_tau(barrier(t) / (K * t)), T0)


def hop_ratio(T):
    w = depletion_width(barrier(T), EPS_R)
    x = (np.arange(80) + 0.5) * HOP
    y = barrier(T) / (K * T) * np.maximum(0, 1 - x / w)**2
    return HOP * np.sum(np.exp(y)) / w


def core_ratio(T):
    w = depletion_width(barrier(T), EPS_R)
    return (layer_ratio(T, barrier)
            + CORE / (2 * w) * np.exp(barrier(T) / (K * T)))


hop_shift = activation(hop_ratio, T0) - excess_num
core_shift = activation(core_ratio, T0) - excess_num
electron_mean = quad(lambda u: np.exp(-a0 * u**2 / Z), 0, 1)[0]
leak_limit = 0.01 * electron_mean / ratio_num
eps = EPS_R * const.epsilon_0
granularity = Z * Q * N**(1/3) / (4 * np.pi * eps)
site_fraction = (N / Z) / (8 / LATTICE**3)
tunnel = 2 * width0 * np.sqrt(2 * ION_MASS * A_T0 * Q) / const.hbar
f_bulk = 1 / (2 * np.pi * RHO_BULK * eps)
rho_gb = RHO_BULK * ratio_ms

print(f"Temperature: {T0:.0f} K; kT: {kT:.5f} eV")
print(f"Carrier charge number: {Z}; relative permittivity: {EPS_R:.0f}")
print(f"Dopant density: {N*1e-6:.1e} cm^-3")
print(f"Barrier A: {A_T0:.3f} eV; phi0: {A_T0/Z:.3f} V")
print(f"Barrier slope dA/dT: {SLOPE*1e3:.2f} meV/K")
print(f"Slope at which the excess vanishes, A/T: {A_T0/T0*1e3:.2f} meV/K")
print(f"A/kT: {a0:.3f}; factor 1 - kT/A: {1-1/a0:.4f}")
print(f"A - T dA/dT: {A_T0-T0*SLOPE:.3f} eV")
print(f"Width of one depletion layer: {width0*1e9:.2f} nm")
print(f"Largest field: {2*A_T0/Z/width0*1e-8:.3f} MV/cm")
print(f"Resistivity ratio exp(a)/(2a): {ratio_ms:.4g}")
print(f"Resistivity ratio, numerical layer: {ratio_num:.4g}")
print(f"Bulk resistivity (input): {RHO_BULK*100:.2e} ohm cm")
print(f"Boundary resistivity, formula: {rho_gb*100:.3e} ohm cm")
print(f"Areal resistance, formula: {rho_gb*2*width0*1e4:.3e} ohm cm^2")
print(f"Bulk arc frequency: {f_bulk:.4g} Hz")
print(f"Boundary arc frequency, formula: {f_bulk/ratio_ms:.3g} Hz")
print(f"Boundary arc frequency, full model: {f_bulk*omega_peak:.3g} Hz")
print(f"Excess activation energy, formula: {excess:.4f} eV")
print(f"Same excess: {excess*Q*const.N_A/1000:.2f} kJ/mol")
print(f"Excess, numerical depletion layer: {excess_num:.4f} eV")
print(f"Excess, full model from RC: {excess_full:.4f} eV")
print(f"Bulk activation energy (input): {E_BULK:.3f} eV")
print(f"Boundary activation energy, formula: {E_BULK+excess:.4f} eV")
print(f"Barrier inferred if dA/dT is ignored: {excess+kT:.4f} eV")
for T in (500.0, 600.0, 700.0):
    num = activation(lambda t: layer_ratio(t, barrier), T)
    print(f"T {T:.0f} K: A {barrier(T):.3f} eV; excess formula "
          f"{formula(barrier(T), SLOPE, T):.4f} eV, numerical {num:.4f} eV")
print(f"Excess for A proportional to T^1.5: {reversed_excess:.4f} eV")
print(f"Areal-resistance extra term, fixed permittivity: "
      f"{-K*T0**2/2*SLOPE/A_T0*1e3:.2f} meV")
print(f"Large-barrier test A/kT: {a_big:.2f}")
print(f"Second-order coefficient, depletion layer: {coef_layer:.3f}")
print(f"Second-order coefficient, full model: {coef_full:.3f}")
print(f"AC capacitance / depletion capacitance: {C_over_ms:.4f}")
print(f"AC resistance / full-model quadrature: {R_ac/R_full:.5f}")
print(f"AC peak frequency times 2 pi RC: {omega_peak/omega_rc:.4f}")
print(f"Shift from asymptotic error: {(excess_num-excess)*1e3:.2f} meV")
print(f"Shift from mobile edge charge and RC: "
      f"{(excess_full-excess_num)*1e3:.2f} meV")
print(f"Hop length: {HOP*1e9:.2f} nm; shift from discrete hops, site at core plane: "
      f"{hop_shift*1e3:.2f} meV")
print(f"Resistance factor from discrete hops, site at core plane: {hop_ratio(T0)/ratio_num:.4f}")
print(f"Trial core thickness: {CORE*1e9:.2f} nm")
print(f"Resistance factor if core is as depleted as barrier top: "
      f"{core_ratio(T0)/ratio_num:.3f}")
print(f"Shift from that core: {core_shift*1e3:.2f} meV")
print(f"Bulk electron/ion conductivity ratio for 1% leakage, layers alone: {leak_limit:.2e}")
print(f"Mean dopant spacing: {N**(-1/3)*1e9:.2f} nm")
print(f"Coulomb energy at that spacing: {granularity*1e3:.1f} meV")
print(f"Vacancy fraction of oxygen sites: {site_fraction:.2e}")
print(f"Ion tunnelling exponent through both layers: {tunnel:.3g}")
print(f"Thermal voltage kT/(ze), linear-response scale: {kT/Z*1e3:.1f} mV")
print("all assertions hold")
```

Running it gives:

```
Temperature: 600 K; kT: 0.05170 eV
Carrier charge number: 2; relative permittivity: 26
Dopant density: 1.0e+19 cm^-3
Barrier A: 0.600 eV; phi0: 0.300 V
Barrier slope dA/dT: -0.20 meV/K
Slope at which the excess vanishes, A/T: 1.00 meV/K
A/kT: 11.605; factor 1 - kT/A: 0.9138
A - T dA/dT: 0.720 eV
Width of one depletion layer: 9.28 nm
Largest field: 0.646 MV/cm
Resistivity ratio exp(a)/(2a): 4722
Resistivity ratio, numerical layer: 4961
Bulk resistivity (input): 1.00e+06 ohm cm
Boundary resistivity, formula: 4.722e+09 ohm cm
Areal resistance, formula: 8.769e+03 ohm cm^2
Bulk arc frequency: 6.914e+04 Hz
Boundary arc frequency, formula: 14.6 Hz
Boundary arc frequency, full model: 12.7 Hz
Excess activation energy, formula: 0.6580 eV
Same excess: 63.48 kJ/mol
Excess, numerical depletion layer: 0.6543 eV
Excess, full model from RC: 0.6477 eV
Bulk activation energy (input): 0.700 eV
Boundary activation energy, formula: 1.3580 eV
Barrier inferred if dA/dT is ignored: 0.7097 eV
T 500 K: A 0.620 eV; excess formula 0.6700 eV, numerical 0.6678 eV
T 600 K: A 0.600 eV; excess formula 0.6580 eV, numerical 0.6543 eV
T 700 K: A 0.580 eV; excess formula 0.6451 eV, numerical 0.6393 eV
Excess for A proportional to T^1.5: -0.2726 eV
Areal-resistance extra term, fixed permittivity: 5.17 meV
Large-barrier test A/kT: 58.02
Second-order coefficient, depletion layer: 0.523
Second-order coefficient, full model: 1.560
AC capacitance / depletion capacitance: 1.0461
AC resistance / full-model quadrature: 0.99992
AC peak frequency times 2 pi RC: 1.0003
Shift from asymptotic error: -3.61 meV
Shift from mobile edge charge and RC: -6.62 meV
Hop length: 0.27 nm; shift from discrete hops, site at core plane: -2.28 meV
Resistance factor from discrete hops, site at core plane: 0.9825
Trial core thickness: 0.50 nm
Resistance factor if core is as depleted as barrier top: 1.595
Shift from that core: 22.56 meV
Bulk electron/ion conductivity ratio for 1% leakage, layers alone: 7.41e-07
Mean dopant spacing: 4.64 nm
Coulomb energy at that spacing: 23.9 meV
Vacancy fraction of oxygen sites: 9.84e-05
Ion tunnelling exponent through both layers: 1.26e+04
Thermal voltage kT/(ze), linear-response scale: 25.9 mV
all assertions hold
```
